\section*{Question}

\textbf{Does the penetration length of defects ahead of an etch front survive when the etch runs in cycles?}

For defects that are made at a surface receding at speed $v$, diffuse with diffusivity $D$ and are trapped after a mean lifetime $T$, I have the penetration length
\begin{equation}
L=\frac{2D}{v+\sqrt{v^{2}+4D/T}} .
\label{eq:L}
\end{equation}
I want to apply it to silicon interstitials made by the Ar ion pulses of an atomic layer etch. In my process the surface stands still for a period $P$ and then loses a thickness $d$ at once. May I simply put $v=d/P$? Where does the derivation use a uniform etch, what is the first correction without it, and how large is that correction?

\section*{Answer}

With $v=d/P$, Eq.~\eqref{eq:L} remains the decay length of the cycle-averaged profile. The first correction changes the height of that profile, by a fraction proportional to $d/\sqrt{DP}$.

\subsection*{Where the uniform etch enters}

Let $x$ be depth in the frame of the crystal and $c(x,t)$ the concentration of mobile interstitials. Take a planar surface, a semi-infinite solid, and constant $D$ and $T$, so that
\begin{equation}
\frac{\partial c}{\partial t}=D\frac{\partial^{2}c}{\partial x^{2}}-\frac{c}{T}.
\label{eq:pde}
\end{equation}
The ions inject $G$ interstitials per unit area and time at the surface. Interstitials that diffuse to the surface are reflected, and those contained in etched material leave with it.

The assumption in question is that $v$ and $G$ are constant in time. It permits a profile that is stationary in the coordinate $z=x-vt$, and it enters when $\partial/\partial t$ is replaced by $-v\,\mathrm{d}/\mathrm{d}z$:
\begin{equation}
Dc''+vc'-\frac{c}{T}=0,\qquad -Dc'(0)=G .
\end{equation}
The decaying solution is $c=c_0e^{-z/L}$, with
\begin{equation}
\frac{D}{L}=v+\frac{L}{T},\qquad c_0=\frac{GL}{D}.
\label{eq:root}
\end{equation}
The positive root is Eq.~\eqref{eq:L}. It tends to $\sqrt{DT}$ for $v^{2}\ll 4D/T$ and to $D/v$ for $v^{2}\gg 4D/T$. Multiplying the first relation by $c_0$ gives the balance $G=vc_0+c_0L/T$: each injected interstitial is either etched away while mobile or trapped.

\subsection*{The decay length under cycles}

Now let an instantaneous ion pulse arrive at each time $t=mP$, with $m$ an integer. It first removes a layer $d$ with the interstitials in it, and then leaves $N$ interstitials per unit area at the new surface. Until the next pulse the surface rests at $x=md$ and reflects. The comparison with the uniform etch is made at equal mean rates, $v=d/P$ and $G=N/P$.

Consider the periodic state, $c(x+d,t+P)=c(x,t)$. Shift the moving coordinate to $z=x-vt+d/2$, so that the surface runs from $z=d/2$ to $z=-d/2$ during each cycle and lies at $z=0$ on average. A point with $z>d/2$ stays inside the solid, and its concentration has period $P$. Inserting a Fourier series in time into Eq.~\eqref{eq:pde} and keeping the solutions that decay with depth gives
\begin{equation}
c=\sum_{n=-\infty}^{\infty}a_n\,e^{-k_nz+2\pi i nt/P},
\end{equation}
\begin{equation}
k_n=\frac{v+\sqrt{v^{2}+4D\,(1/T+2\pi i n/P)}}{2D},
\label{eq:kn}
\end{equation}
where the square root has positive real part.

For $n=0$ this is $k_0=1/L$. The other terms average to zero over a cycle, and they decay faster with depth, because $\mathrm{Re}\sqrt{a+ib}>\sqrt{a}$ for $a>0$ and real $b\neq0$. The cycle average at fixed $z>d/2$ is therefore $Ae^{-z/L}$, with $A=a_0$, whatever the values of $d$ and $P$. What remains to be found is how $A$ differs from $c_0$.

\subsection*{The first correction}

Define the diffusion length of one cycle, $\ell=\sqrt{DP}$, and assume that $\eta=\ell/L$ is small. Multiplying the first relation of Eq.~\eqref{eq:root} by $P/L$ gives
\begin{equation}
\eta^{2}=\frac{d}{L}+\frac{P}{T}.
\end{equation}
Hence $d/L$ and $P/T$ are at most $\eta^{2}$, and $d/\ell$ is at most $\eta$.

Write $c=Ae^{-z/L}+u$, where $u$ collects the terms with $n\neq0$ and is driven by the pulses minus their mean. By Eq.~\eqref{eq:kn}, $k_n\simeq\sqrt{2\pi i n}/\ell$ for these terms, so $u$ extends over a depth of order $\ell$. Its size is of order $N/\ell=\eta c_0$. Since $u$ is already of first order, it can be calculated for a surface at rest and without trapping; the errors in $c$ are then of order $\eta^{2}c_0$.

A time $t$ after a single pulse, the concentration at depth $y$ below a reflecting surface is $Ne^{-y^{2}/4Dt}/\sqrt{\pi Dt}$. At a time $\theta P$ after the latest pulse, with $0<\theta\le1$, the last $K$ pulses thus contribute a surface concentration
\begin{equation}
\frac{N}{\sqrt{\pi}\,\ell}\sum_{m=0}^{K-1}\frac{1}{\sqrt{m+\theta}} .
\end{equation}
The mean of the sum over $\theta$ is $\int_0^K s^{-1/2}\,\mathrm{d}s=2\sqrt{K}$. Subtracting this mean and setting $\theta=1$ gives the surface value of $u$ just before a removal:
\begin{equation}
u_-=\frac{N}{\sqrt{\pi}\,\ell}\lim_{K\to\infty}\left[\sum_{m=1}^{K}\frac{1}{\sqrt{m}}-2\sqrt{K}\right]
=\frac{\zeta(1/2)}{\sqrt{\pi}}\,\frac{N}{\ell}.
\label{eq:u}
\end{equation}
The limit is the Riemann zeta function at $1/2$, with the value $\zeta(1/2)=-1.460$.

In the periodic state the $N$ interstitials injected per cycle equal those lost per cycle. The removed layer carries away $d\,(A+u_-)$. Trapping takes $PAL/T$, to which $u$ does not contribute at this order because its time average vanishes. Thus
\begin{equation}
N=d\,(A+u_-)+\frac{PAL}{T}+O(\eta^{2}N).
\end{equation}
Dividing by $P$ and using Eq.~\eqref{eq:root} gives $G=AD/L+vu_-$ to first order, or $A=c_0(1-d\,u_-/N)$. With Eq.~\eqref{eq:u},
\begin{equation}
A=c_0\left[1+\delta+O(\eta^{2})\right],\qquad
\delta=-\frac{\zeta(1/2)}{\sqrt{\pi}}\,\frac{d}{\sqrt{DP}}
=0.824\,\frac{d}{\sqrt{DP}} .
\label{eq:delta}
\end{equation}

The correction is positive because each layer is removed when the surface concentration has fallen below its cycle average. The cyclic etch therefore carries away fewer mobile interstitials than the uniform one. The correction does not contain $T$, and at fixed $v$ it vanishes as $\sqrt{P}$.

Two consequences follow to first order. The fraction of the injected interstitials that become trapped rises from $L^{2}/DT$ to $(1+\delta)L^{2}/DT$. The depth at which the averaged concentration falls to a chosen level $c_*$ is $L\ln(A/c_*)$, so it moves inward by $L\delta$, independently of $c_*$.

\subsection*{Size for interstitials under Ar ion cycles}

Take a model of the silicon etch with the assumed values $D=2$~nm$^2$/s, $T=200$~s, $d=0.2$~nm and $P=2$~s. The numbers below belong to this model.

The mean speed is $v=0.10$~nm/s, and Eq.~\eqref{eq:L} gives $L=12.4$~nm. The diffusion length per cycle is $\ell=2$~nm, so $\eta=0.162$. The oscillating term that reaches deepest decays over $1/\mathrm{Re}\,k_1=1.10$~nm. Equation~\eqref{eq:delta} gives
\begin{equation}
\delta=8.2\,\%,\qquad L\delta=1.0~\mathrm{nm}.
\end{equation}
The shift equals the thickness removed in 5.1 cycles. The trapped fraction rises from 38.2\,\% to 41.3\,\%.

The expansion can be checked against the cycle itself. Let $h(y)$ be the profile just after a removal and before the injection, with $y$ measured from the new surface. Injection, diffusion with trapping for a time $P$, and the next removal must reproduce it:
\begin{equation}
h(y)=e^{-P/T}\left\{2Ng(y+d)+\int_0^\infty\left[g(y+d-y')+g(y+d+y')\right]h(y')\,\mathrm{d}y'\right\},
\end{equation}
where $g(y)=e^{-y^{2}/4\ell^{2}}/\sqrt{4\pi\ell^{2}}$ and the second term in the integral is the image in the reflecting surface. At depth, $h$ tends to $Ae^{-(y+d/2)/L}$. Solving this integral equation numerically gives a decay length of 12.4~nm and an amplitude excess $A/c_0-1=8.6\,\%$. The decay length agrees with Eq.~\eqref{eq:L}, and the excess differs from $\delta$ by less than a tenth of $\delta$.